\section*{Counting hydrogen placements on phosphorus dimer arrays with Burnside's lemma}

\section{Result and scope}

Take a III--V (001) surface covered by a full periodic array of phosphorus dimers, each carrying one hydrogen atom at its left or right end. A rectangular supercell with $M$ dimers along the dimer axis $x$ and $N$ along the dimer row $y$ has $2^{MN}$ placements. The number of symmetry-distinct structures is
\begin{equation}
K(M,N)=\frac{1}{4MN}\sum_{g\in G}F(g),
\label{eq:burnside}
\end{equation}
where $G$ is the symmetry group of the hydrogen-free array modulo the supercell and $F(g)$ is the number of placements that $g$ leaves unchanged. With $a$ the side of the square $1\times1$ surface cell, dimers are $2a$ apart along $x$ and $a$ apart along $y$, so the supercell is written $(2M\times N)$. For $(4\times2)$, which holds four dimers, the sum is 80, $|G|=16$ and $K=5$.

``Distinct'' means not related by a symmetry of the hydrogen-free array, its substrate included. It says nothing about energy. The reference array has symmetric, unbuckled dimers; any buckling that follows the hydrogen belongs to the structure being classified.

\section{Why one hydrogen per dimer}

The electron counting rule asks that every bond and every phosphorus lone pair hold two electrons. Each of the two P atoms in a dimer has two bonds to group-III atoms below. A group-III atom shares three valence electrons among four bonds, giving $3/4$ to each. With $h$ hydrogens on the dimer,
\begin{align}
\text{supply}&=2\cdot5+4\cdot\tfrac34+h=13+h,\\
\text{demand}&=4\cdot2+2+2\cdot2=14 .
\end{align}
The demand comes from four backbonds, the dimer bond, and two dimer ends, each of which is a P--H bond or a lone pair. Hence $h=1$.

The fractions can be avoided by counting a whole slab. Five layers, P--III--P--III--P, in a $2\times2$ cell contain 12 P and 8 group-III atoms, with two dimers on each face. The supply is $60+24+4h$. Four interlayer gaps with eight bonds each need 64 electrons, and the four dimers need $4(2+4)=24$. Then $84+4h=88$ again gives $h=1$.

The rule fixes an average. A bare dimer is one electron short and a doubly hydrogenated dimer has one too many, so a pair of them also balances. One hydrogen on every dimer is therefore an additional assumption, examined below with a chosen energy for such a pair.

\section{The symmetry group}

The translations of the hydrogen-free array form a rectangular lattice with periods $2a$ and $a$. Its shortest vectors are $\pm a\hat y$, so a point operation that preserves it sends $\hat y$ to $\pm\hat y$ and, keeping right angles, $\hat x$ to $\pm\hat x$. Quarter turns and diagonal mirrors are excluded.

All four sign choices do occur. Before dimerisation the top P atoms sit at $x=0,a$ and $y=0$, and they move towards each other about $x=a/2$. The next three layers have lateral positions
\begin{equation}
(0,\tfrac a2),(a,\tfrac a2);\qquad
(\tfrac a2,\tfrac a2),(\tfrac{3a}2,\tfrac a2);\qquad
(\tfrac a2,0),(\tfrac{3a}2,0),
\end{equation}
modulo $(2a,a)$, after which the lateral pattern repeats. The mirror $x\to a-x$ exchanges $0$ with $a$, and sends $a/2$ to itself and $3a/2$ to $-a/2\equiv3a/2$. The mirror $y\to-y$ sends $a/2$ to $-a/2\equiv a/2$. Both preserve every layer, and their product is a half turn. The plane group is $p2mm$.

Modulo the supercell there are $MN$ translations. Operations with a given pair of signs differ by a translation, so each of the four pairs contributes $MN$ elements and $|G|=4MN$.

Label dimers by $p$ modulo $M$ and $q$ modulo $N$, and let $s_{pq}=-1$ for hydrogen on the left (L), $+1$ for the right (R). An operation has signs $\sigma,\tau=\pm1$ and index shifts $\alpha,\beta$:
\begin{equation}
p\to\sigma p+\alpha,\qquad q\to\tau q+\beta,\qquad s\to\sigma s .
\label{eq:action}
\end{equation}
The last part matters: reversing $x$ moves the dimers and also exchanges their left and right ends. Reversing $y$ keeps the ends.

\section{Derivation of the count}

\subsection{Burnside's lemma}

The orbit $O(c)$ of a placement $c$ is the set of its images under $G$; the distinct structures are the orbits. Let $S(c)$ be the stabiliser, the subgroup that leaves $c$ unchanged. If $g$ and $g'$ both send $c$ to $d$, then $g^{-1}g'$ leaves $c$ unchanged, so $g'\in gS(c)$; conversely every element of $gS(c)$ sends $c$ to $d$. Each member of the orbit is thus reached by $|S(c)|$ operations, and
\begin{equation}
|O(c)|\,|S(c)|=|G| .
\label{eq:os}
\end{equation}
Now count the pairs $(g,c)$ with $gc=c$, first by $g$, then by $c$:
\begin{equation}
\sum_gF(g)=\sum_c|S(c)|=\sum_c\frac{|G|}{|O(c)|}
=|G|\sum_{\text{orbits}}\;\sum_{c\in O}\frac1{|O|}=|G|\,K .
\end{equation}
Division by $|G|=4MN$ gives \eqref{eq:burnside}. The argument allows different elements of $G$ to act identically on the placements, which happens in small cells.

\subsection{Placements fixed by one operation}

An operation permutes the dimers in cycles. A placement is fixed if $s$ at the image of each dimer equals $\sigma$ times $s$ at the dimer. Going once round a cycle of length $\ell$ requires $s=\sigma^\ell s$. If $\sigma^\ell=1$, one free choice fixes the whole cycle, a factor 2. If $\sigma^\ell=-1$, no placement is fixed. What remains is to count cycles. Define
\begin{equation}
m=\frac{M}{\gcd(M,\alpha)},\qquad n=\frac{N}{\gcd(N,\beta)},
\end{equation}
the orders of the two shifts, with $\gcd(M,0)=M$.

\paragraph{Translations.} A dimer returns when both shifts have closed, after $\mathrm{lcm}(m,n)$ steps. All cycles have this length, so
\begin{equation}
F=2^{MN/\mathrm{lcm}(m,n)} .
\label{eq:Ft}
\end{equation}

\paragraph{Reversal of $y$.} The map $q\to\beta-q$ fixes the solutions of $2q\equiv\beta\pmod N$. Their number $f_N(\beta)$ is 1 for odd $N$; for even $N$ it is 2 if $\beta$ is even and 0 if $\beta$ is odd. For a fixed $q$, the $M$ dimers form $M/m$ cycles. The other $N-f_N$ values of $q$ form pairs. A pair holds $2M$ dimers in cycles of length $\mathrm{lcm}(2,m)$, and there are $(N-f_N)/2$ pairs. Since $\sigma=1$,
\begin{equation}
F=2^{\,f_NM/m+(N-f_N)M/\mathrm{lcm}(2,m)} .
\label{eq:Fy}
\end{equation}

\paragraph{Reversal of $x$.} The same count holds with the directions exchanged, but now $\sigma=-1$. Cycles at a fixed $p$ have length $n$, which must be even; paired cycles have even length $\mathrm{lcm}(2,n)$. With $f_M(\alpha)$ defined like $f_N(\beta)$,
\begin{equation}
F=\begin{cases}
0,& f_M>0\text{ and }n\text{ odd},\\
2^{\,f_MN/n+(M-f_M)N/\mathrm{lcm}(2,n)},&\text{otherwise}.
\end{cases}
\label{eq:Fx}
\end{equation}

\paragraph{Half turns.} Applied twice, a half turn is the identity, so cycles have length 1 or 2. A dimer mapped to itself would need $s=-s$. Therefore $F=0$ if $f_Mf_N>0$; otherwise all $MN/2$ cycles have length 2 and $F=2^{MN/2}$.

\subsection{Supercell and infinite surface}

Reversing $x$ or $y$ maps the rectangular supercell lattice to itself. A symmetry relating two infinite patterns with this periodicity therefore gives a well-defined element of $G$, and each element of $G$ lifts back to the infinite surface. So $K$ counts classes of infinite patterns with the supercell periodicity, including those with a smaller primitive cell. As a test, all 16 placements of the $(4\times2)$ cell were repeated to fill the $(8\times4)$ cell and classified there; they again fell into 5 classes.

\section{Algorithm}

\begin{verbatim}
input M, N
G = all (sigma, tau, alpha, beta)     # 4*M*N elements
seen = empty set; classes = empty list
for c in all 2^(M*N) placements, lexicographic:
    if c not in seen:
        orbit = set of images g(c), g in G
        add orbit to seen
        append (c, size of orbit) to classes
total = sum of F(g) over G            # cycle formulas
require total == 4*M*N * length(classes)
require sum of orbit sizes == 2^(M*N)
return classes
\end{verbatim}

The first member met in each orbit is its lexicographically smallest member, so the representative is reproducible. For the comparison to have force, the images should come from atomic coordinates: place hydrogen sites at the two P positions, apply the operation, and look up the resulting site. The cycle formulas then provide a separate route to the count. This comparison was made for the twelve supercells in the numerical output, from one to sixteen dimers, and the counts agreed in all of them. For cells of up to twelve dimers, $F(g)$ was also compared with a direct search for every operation, again with agreement.

\subsection{Cost}

Each class generates $4MN$ images, so the enumeration forms $4MN\,K=\sum_gF(g)$ images, each needing of order $MN$ site lookups. The Burnside sum is also the work estimate: the $(8\times4)$ cell has 65\,536 placements and needs 81\,088 images. Memory grows as $2^{MN}$. It can be saved by keeping a placement if none of its images precedes it, at the price of comparing every placement with its images. If the number alone is wanted, \eqref{eq:burnside} needs $4MN$ formula evaluations and no list.

For large cells with $N\ge3$ the identity dominates. Translations other than the identity have cycles of length at least 2, so they fix at most $2^{MN/2}$ placements. So do $x$ reversals and half turns, because their cycles must be even. The exceptions are $y$ reversals with $\alpha=0$, for which $m=1$ and
\begin{equation}
F=2^{\,f_NM+(N-f_N)M/2}=2^{M(N+f_N)/2}\le2^{M(N+2)/2}.
\end{equation}
There are $N$ of these. Relative to the identity term, the rest of the sum is at most $N2^{-M(N-2)/2}+4MN\,2^{-MN/2}$, which vanishes as $MN$ grows. Thus the ratio of $K$ to $2^{MN}/(4MN)$ tends to 1. For $N=1$ and $N=2$ the limit fails: $q\to-q$ is then the identity on indices, so one $y$ reversal fixes every placement and the leading estimate doubles.

\subsection{Stability and failure modes}

The count uses integers and has no rounding error, provided the integer type can hold $2^{MN}$ and the full sum. If sites are matched by floating-point coordinates, the matching tolerance must be well below the distance between the two ends of a dimer.

Three errors in the setup can change the answer.
\begin{itemize}
\item If $x$ reversal keeps the end label, the $(4\times2)$ count becomes 7 instead of 5. Divisibility of the Burnside sum does not reveal this, because the wrong rule is also a group action. An enumeration using the same wrong rule would agree with it.
\item If only translations are used, the $(4\times2)$ count is also 7, since mirror images are then listed separately.
\item An oblique supercell need not be preserved by the mirrors. The finite action must then be restricted to operations that preserve its lattice, and the factor $4MN$ changes accordingly. Two patterns of smaller period that are related only by a discarded mirror may then be counted separately, and must be merged by a comparison on the infinite surface.
\end{itemize}

\section{Worked cases}

\subsection{The $(4\times2)$ cell}

Here $M=N=2$. The identity fixes $2^4=16$ placements. The other three translations have $\mathrm{lcm}(m,n)=2$ and fix $2^2=4$ each, so the translations contribute $16+3\cdot4=28$. Modulo 2, $-q\equiv q$, so $y$ reversals permute the dimers as the translations do and also contribute 28. For $x$ reversals $-p\equiv p$, but the ends are exchanged: the element that leaves all dimers in place fixes nothing, and the other three fix 4 each, giving 12. Half turns likewise give 12. Hence
\begin{equation}
K=\frac{28+28+12+12}{16}=\frac{80}{16}=5 .
\end{equation}
Dropping the end exchange would replace each 12 by 28 and give $112/16=7$, the wrong count quoted above.

The classes can be found by hand. Write each dimer row as a pair of letters and separate the two rows by a bar. With no R or four R there are two placements, exchanged by $x$ reversal. With one R or three R there are eight: translations move the odd dimer anywhere, and $x$ reversal exchanges the two cases. With two R there are six, in three translation pairs: both R in one row, both at the same $q$, or on a diagonal. These three are inequivalent because every operation preserves the products $ss'$ of neighbours along and across rows: $\sigma^2=1$.

\begin{center}
\begin{tabular}{llccc}
Pattern & Periodicity & Orbit & Stabiliser & $E$ (eV)\\
LL$|$LL & $(2\times1)$ & 2 & 8 & $+0.045$\\
LL$|$LR & $(4\times2)$ & 8 & 2 & $0.000$\\
LL$|$RR & $(4\times1)$ & 2 & 8 & $+0.035$\\
LR$|$LR & $p(2\times2)$ & 2 & 8 & $-0.035$\\
LR$|$RL & $c(4\times2)$ & 2 & 8 & $-0.045$
\end{tabular}
\end{center}

The orbit sizes add to 16, and each product of orbit and stabiliser is 16, as \eqref{eq:os} requires. The last column is a model energy per dimer, defined below. The second pattern alone has a primitive cell of four dimers; the others have one or two.

\subsection{The $(8\times4)$ cell}

With $M=N=4$ the numbers $f_M$ and $f_N$ take the values 0 and 2; the value 1 occurs only for odd $M$ or $N$. Among translations, the identity gives 65\,536, three elements of order 2 give $2^8=256$ each, and twelve of order 4 give $2^4=16$ each: 66\,496 in total.

For $y$ reversals with $\alpha=0$, two even $\beta$ give $2^{12}=4096$ each and two odd $\beta$ give 256 each. With $\alpha=2$, all four give 256; with odd $\alpha$, all eight give 16. The sum is $8192+512+1024+128=9856$.

For $x$ reversals with even $\alpha$, $\beta=0$ gives zero, $\beta=2$ gives 256 and odd $\beta$ gives 16; the two values of $\alpha$ contribute $2(256+2\cdot16)=576$. With odd $\alpha$, $\beta=0$ and 2 give 256 each and odd $\beta$ gives 16, contributing $2(2\cdot256+2\cdot16)=1088$. Four half turns fix a dimer and give zero; the other twelve give $12\cdot256=3072$. Therefore
\begin{equation}
K=\frac{66\,496+9856+1664+3072}{64}=\frac{81\,088}{64}=1267 .
\end{equation}
The identity alone would give 1024. The largest part of the difference is the 8192 from two $y$ mirrors, worth 128 classes.

Shape matters as well as size: the $(2\times4)$ cell also has four dimers, but its sum is 64 and it has 4 classes.

\section{What the count leaves out}

\subsection{Energies and orbit sizes}

Consider a model with neighbour couplings
\begin{equation}
E_{\rm tot}=\sum_{p,q}\left(J_{\rm row}s_{pq}s_{p,q+1}+J_{\rm cross}s_{pq}s_{p+1,q}\right),
\end{equation}
$J_{\rm row}=0.040$~eV and $J_{\rm cross}=0.005$~eV. Positive couplings favour alternation. For $c(4\times2)$ both products are $-1$, so $E=-0.040-0.005=-0.045$~eV per dimer.

All members of an orbit have the same energy, so within a four-dimer periodic cell a class has weight $|O|\exp(-4E/k_BT)$. At 600~K, $k_BT=0.0517$~eV. The shares of $c(4\times2)$, $p(2\times2)$ and the single-reversal pattern are 0.630, 0.291 and 0.078. Counting placements without energy would give 0.125, 0.125 and 0.500. At 300~K the first two shares become 0.822 and 0.175.

These are weights in a small cell, not phase fractions of an extended surface. The mean product of neighbours along a row at 600~K is $-0.919$ with four dimers and $-0.800$ with sixteen. Uncoupled rows show the origin of this shift. Put $t=-\tanh(J_{\rm row}/k_BT)$, so that each bond factor is proportional to $1+t\,ss'$. Summing over a ring of $N$ dimers leaves terms in which every $s$ appears an even number of times:
\begin{equation}
\langle ss'\rangle=\frac{t+t^{N-1}}{1+t^N}.
\end{equation}
At 600~K, $t\approx-0.65$; the formula gives $-0.91$ for $N=2$, $-0.78$ for $N=4$, and $t$ itself for an infinite row. For even $N$ the periodic closure strengthens the alternation; for odd $N$, where a ring cannot alternate perfectly, it weakens it. The sixteen-dimer value is not yet converged: for an infinite array with the same two couplings the mean product at 600~K is about $-0.67$.

\subsection{Dimers without one hydrogen}

Let $D$ be the energy cost of turning two singly hydrogenated dimers into one bare and one doubly hydrogenated dimer. Treat dimers as independent and take the singly hydrogenated energy as zero. With hydrogen activity $z$, the weights are $w_0=e^{-e_0/k_BT}$, $w_1=2z$ and $w_2=z^2e^{-e_2/k_BT}$, where $e_0+e_2=D$. A mean of one hydrogen requires $w_0=w_2$. Their product is $z^2e^{-D/k_BT}$, so each equals $zr$ with $r=e^{-D/2k_BT}$. The fraction of dimers without one hydrogen is
\begin{equation}
\frac{w_0+w_2}{w_0+w_1+w_2}=\frac{2zr}{2z+2zr}=\frac r{1+r}.
\end{equation}
For a chosen $D=1.0$~eV this is $6.3\times10^{-5}$ at 600~K. Halving $D$ raises it to about $8\times10^{-3}$, so the assumption depends strongly on this energy. If only the mean is fixed, four hydrogens may occupy any of the eight dimer ends in the $(4\times2)$ cell: there are 70 placements, the Burnside sum is 224, and the number of classes rises from 5 to $224/16=14$.

\subsection{Relation to a real surface}

Phosphorus-rich InP(001) prepared in hydrogen is a real case close to this model. The value $a=0.42$~nm is a rough lattice spacing for it; it makes the $(4\times2)$ cell 1.68~nm by 0.84~nm and the hydrogen density $1/(2a^2)=2.8$~nm$^{-2}$. The bulk lattice constant of InP gives the closer values $a=0.415$~nm and 2.9~nm$^{-2}$. The temperatures of 600~K and 300~K are chosen for illustration. The couplings and $D$ are chosen, not measured or calculated for InP, so the shares and defect fraction are illustrations and not predictions. Real surfaces also have steps, vacancies and domain boundaries, which break the periodicity assumed here. The count of 5 is independent of the energies, but it covers only patterns that repeat with the $(4\times2)$ cell; even a defect-free terrace admits patterns of longer period, and the count grows with the cell, to 1267 for $(8\times4)$. Within the $(4\times2)$ cell, relaxing the one-per-dimer condition changes 5 to 14. Vibrational entropy and long-range forces can change the weights but not the symmetry count. The remaining supercells are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Electron surplus per dimer with 0, 1, 2 H: -1 +0 +1
Cell | dimers | placements | |G| | sum Fix | distinct | transl. only
(2x1) | 1 | 2 | 4 | 4 | 1 | 2
(2x2) | 2 | 4 | 8 | 16 | 2 | 3
(4x1) | 2 | 4 | 8 | 16 | 2 | 3
(2x4) | 4 | 16 | 16 | 64 | 4 | 6
(4x2) | 4 | 16 | 16 | 80 | 5 | 7
(4x3) | 6 | 64 | 24 | 192 | 8 | 14
(6x2) | 6 | 64 | 24 | 216 | 9 | 14
(6x3) | 9 | 512 | 36 | 792 | 22 | 64
(4x4) | 8 | 256 | 32 | 704 | 22 | 40
(8x2) | 8 | 256 | 32 | 832 | 26 | 40
(6x4) | 12 | 4096 | 48 | 6048 | 126 | 352
(8x4) | 16 | 65536 | 64 | 81088 | 1267 | 4156
(4x2) Fix values, translations: [4, 4, 4, 16], sum 28
(4x2) Fix values, y reversal: [4, 4, 4, 16], sum 28
(4x2) Fix values, x reversal: [0, 4, 4, 4], sum 12
(4x2) Fix values, half turns: [0, 4, 4, 4], sum 12
(4x2) count if x reversal wrongly keeps the end label: 7
(4x2) patterns repeated in the (8x4) cell, distinct: 5
Model: a = 0.42 nm, J_row = 0.040 eV, J_cross = 0.005 eV
(4x2) cell: 1.68 nm by 0.84 nm, H density 2.83 per nm^2
Pattern (rows split by |): orbit, stabiliser, dimers in primitive cell, E/dimer (eV), share by count, at 600 K, at 300 K
LL|LL: 2, 8, 1, +0.045, 0.125, 0.001, 0.000
LL|LR: 8, 2, 4, +0.000, 0.500, 0.078, 0.003
LL|RR: 2, 8, 2, +0.035, 0.125, 0.001, 0.000
LR|LR: 2, 8, 2, -0.035, 0.125, 0.291, 0.175
LR|RL: 2, 8, 2, -0.045, 0.125, 0.630, 0.822
600 K: kT = 0.0517 eV, row correlation -0.919 (4 dimers), -0.800 (16 dimers)
300 K: kT = 0.0259 eV, row correlation -0.997 (4 dimers), -0.993 (16 dimers)
Cost of a bare plus doubly hydrogenated pair: 1.0 eV
600 K: fraction of dimers without exactly one H = 6.31e-05
300 K: fraction of dimers without exactly one H = 3.98e-09
(4x2), only the mean fixed: 70 placements, sum Fix 224, 14 distinct
\end{verbatim}
